# Wigner's third-order energy from the first-order wave function: test program

```python
"""
Result under test (Wigner): for H = H0 + lam*V, a nondegenerate state psi0 and
intermediate normalization (psi0, psi) = 1, the third-order energy is
    E3 = (psi1, V psi1) - E1 (psi1, psi1).
Symbols: E_k and psi_k are the coefficients of lam^k in energy and state;
S = (psi1, psi1); t = psi0 + lam*psi1 is a trial function; W is an optional
second-order term lam^2*W in the Hamiltonian.
Part A: harmonic oscillator with V = x^2/2 (energies in hbar*omega0, lengths
in the oscillator length). Part B: random complex Hermitian matrices.
"""
import numpy as np
import sympy as sp

# ---------- Part A: oscillator with a changed spring constant ----------
x = sp.symbols("x", real=True)
lam = sp.symbols("lam", positive=True)
psi0 = sp.exp(-x**2 / 2) / sp.pi**sp.Rational(1, 4)
V = x**2 / 2
E0 = sp.Rational(1, 2)


def inner(a, b):
    """Inner product of two real functions of x."""
    return sp.simplify(sp.integrate(sp.expand(a * b), (x, -sp.oo, sp.oo)))


def apply_H0(f):
    return -sp.diff(f, x, 2) / 2 + x**2 * f / 2


f1 = sp.Rational(1, 8) - x**2 / 4
psi1 = f1 * psi0
E1 = inner(psi0, V * psi0)
E2 = inner(psi0, V * psi1)
S = inner(psi1, psi1)
V11 = inner(psi1, V * psi1)
E3 = V11 - E1 * S

# psi1 solves the first-order equation and is orthogonal to psi0
residual = apply_H0(psi1) - E0 * psi1 + (V - E1) * psi0
assert sp.simplify(residual / psi0) == 0
assert inner(psi0, psi1) == 0

# exact state, divided by psi0 and scaled so that (psi0, psi) = 1
w = sp.sqrt(1 + lam)
ratio = sp.exp(-(w - 1) * x**2 / 2) * sp.sqrt((1 + w) / 2)
exact_f1 = sp.diff(ratio, lam).subs(lam, 0)
exact_f2 = sp.expand(sp.simplify(sp.diff(ratio, lam, 2).subs(lam, 0) / 2))
assert sp.simplify(exact_f1 - f1) == 0
psi2 = exact_f2 * psi0
assert inner(psi0, psi2) == 0

# energy coefficients from the exact energy
E_exact = w / 2
coef = [sp.simplify(sp.diff(E_exact, lam, k).subs(lam, 0) / sp.factorial(k))
        for k in range(5)]
assert coef[:4] == [E0, E1, E2, E3]
E3_from_psi2 = inner(psi0, V * psi2)
assert E3_from_psi2 == coef[3]

# energy quotient of the trial function, from its definition
t = sp.expand((1 + lam * f1) * psi0)
quotient = sp.simplify(inner(t, apply_H0(t) + lam * V * t) / inner(t, t))
closed = E0 + lam * E1 + (lam**2 * E2 + lam**3 * E3) / (1 + lam**2 * S)
assert sp.simplify(quotient - closed) == 0
quartic = inner(psi2, apply_H0(psi2) - E0 * psi2)
gap_coef = [sp.simplify(sp.diff(quotient - E_exact, lam, k).subs(lam, 0)
                        / sp.factorial(k)) for k in range(5)]
assert gap_coef == [0, 0, 0, 0, quartic]

# wrong normalization: leave out the constant 1/8 in psi1
bad = -x**2 / 4 * psi0
E3_bad = inner(bad, (V - E1) * bad)
c_bad = inner(psi0, bad)
assert E3_bad == E3 + 2 * c_bad * E2 and E3_bad != coef[3]

# numerical example, with the exact energy confirmed by diagonalization
lam_num = 0.2
size = 60
n = np.arange(1, size + 2)
X = np.diag(np.sqrt(n / 2), 1)
X = X + X.T
X2 = (X @ X)[:size, :size]
H_num = np.diag(np.arange(size) + 0.5) + lam_num * X2 / 2
E_diag = np.linalg.eigvalsh(H_num)[0]
E_num = float(E_exact.subs(lam, lam_num))
assert abs(E_diag - E_num) < 1e-11
orders = [float(v) for v in (E0, E1, E2, E3)]
sums = np.cumsum([e * lam_num**k for k, e in enumerate(orders)])
Q_num = float(quotient.subs(lam, lam_num))
assert Q_num > E_num

print("PART A: oscillator, V = x^2/2, energies in hbar*omega0")
print("psi1/psi0 =", f1, "(x in oscillator lengths)")
print("psi2/psi0 =", exact_f2)
for name, val in (("E0", E0), ("E1", E1), ("E2", E2),
                  ("(psi1, V psi1)", V11), ("E3 by Wigner's formula", E3),
                  ("E3 from exact energy", coef[3]),
                  ("E3 from (psi0, V psi2)", E3_from_psi2),
                  ("E4 from exact energy", coef[4]),
                  ("lam^4 error coefficient of E[t]", quartic),
                  ("expression without the 1/8 in psi1", E3_bad)):
    print(f"{name} = {val} = {float(val):.8f} hbar*omega0")
print(f"S = (psi1, psi1) = {S} = {float(S):.8f} (no unit)")
print(f"(psi0, psi1) without the 1/8 = {c_bad} (no unit)")
print(f"lam = {lam_num} (no unit)")
for k, s in enumerate(sums):
    print(f"sum through order {k} = {s:.8f}, minus exact = "
          f"{s - E_num:+.3e} hbar*omega0")
print(f"E[t] = {Q_num:.8f}, minus exact = {Q_num - E_num:+.3e} hbar*omega0")
print(f"exact energy = {E_num:.8f} hbar*omega0")
print(f"energy by diagonalization = {E_diag:.8f} hbar*omega0")

# ---------- Part B: excited state of a random Hermitian matrix ----------
rng = np.random.default_rng(7)
dim, state = 6, 2
levels = np.array([0.0, 1.0, 2.2, 3.3, 4.7, 6.0])


def random_hermitian():
    """Random complex Hermitian matrix with largest |eigenvalue| equal to 1."""
    a = rng.normal(size=(dim, dim)) + 1j * rng.normal(size=(dim, dim))
    a = a + a.conj().T
    return a / np.linalg.norm(a, 2)


U = np.linalg.eigh(random_hermitian())[1]
H0m = U @ np.diag(levels) @ U.conj().T
Vm, Wm = random_hermitian(), random_hermitian()
e0, v0 = levels[state], U[:, state]
one = np.eye(dim)


def taylor_energy(second_order_term, kmax=4, radius=0.2, points=64):
    """Taylor coefficients of the eigenvalue from a circle of complex lam."""
    z = radius * np.exp(2j * np.pi * np.arange(points) / points)
    vals = []
    for zj in z:
        ev = np.linalg.eigvals(H0m + zj * Vm + zj**2 * second_order_term)
        vals.append(ev[np.argmin(abs(ev - e0))])
    return [np.mean(np.array(vals) / z**k) for k in range(kmax + 1)]


def solve_orthogonal(rhs):
    """Solve (H0 - e0) y = rhs with (psi0, y) = 0, for rhs orthogonal to psi0."""
    return np.linalg.solve(H0m - e0 * one + np.outer(v0, v0.conj()), rhs)


ref = taylor_energy(np.zeros((dim, dim)))
e1 = np.vdot(v0, Vm @ v0).real
V1 = Vm - e1 * one
v1 = solve_orthogonal(-V1 @ v0)
e2 = np.vdot(v0, Vm @ v1).real
v2 = solve_orthogonal(-V1 @ v1 + e2 * v0)
s1 = np.vdot(v1, v1).real
e3 = (np.vdot(v1, Vm @ v1) - e1 * s1).real
e3_psi2 = np.vdot(v0, Vm @ v2).real
tol = 1e-10
assert abs(np.vdot(v0, v1)) < tol and abs(np.vdot(v0, v2)) < tol
assert abs(ref[1] - e1) < tol and abs(ref[2] - e2) < tol
assert abs(ref[3] - e3) < tol and abs(ref[3] - e3_psi2) < tol
assert abs(e3) > 1e-4  # the test is not passed by a vanishing E3

# an admixture c*psi0 shifts the expression by 2 Re(c) E2
for c in (0.3 + 0.4j, 0.4j):
    y = v1 + c * v0
    shifted = np.vdot(y, V1 @ y).real
    assert abs(shifted - 2 * c.real * e2 - ref[3]) < tol

# energy quotient and its fourth-order error
lb = 0.1
tm = v0 + lb * v1
qm = (np.vdot(tm, (H0m + lb * Vm) @ tm) / np.vdot(tm, tm)).real
assert abs(qm - (e0 + lb * e1 + (lb**2 * e2 + lb**3 * e3)
                 / (1 + lb**2 * s1))) < 1e-12
err4 = np.vdot(v2, (H0m - e0 * one) @ v2).real
assert abs((-s1 * e2 - ref[4]) - err4) < 1e-9

# a second-order term lam^2*W in H adds 2 Re (psi0, W psi1)
ref_W = taylor_energy(Wm)
extra = 2 * np.vdot(v0, Wm @ v1).real
assert abs(ref_W[3] - (e3 + extra)) < tol
assert abs(extra) > 1e-4

print("PART B: 6x6 complex Hermitian matrix, third level, model energy units")
print(f"E3 by Wigner's formula = {e3:.10f} model units")
print(f"E3 from (psi0, V psi2) = {e3_psi2:.10f} model units")
print(f"E3 from eigenvalues at complex lam = {ref[3].real:.10f} model units")
print(f"with lam^2 W: E3 from eigenvalues = {ref_W[3].real:.10f} model units")
print(f"with lam^2 W: Wigner + 2Re(psi0,W psi1) = {e3 + extra:.10f} model units")
print("ALL CHECKS PASSED")
```

Running it gives:

```
PART A: oscillator, V = x^2/2, energies in hbar*omega0
psi1/psi0 = 1/8 - x**2/4 (x in oscillator lengths)
psi2/psi0 = x**4/32 + x**2/32 - 5/128
E0 = 1/2 = 0.50000000 hbar*omega0
E1 = 1/4 = 0.25000000 hbar*omega0
E2 = -1/16 = -0.06250000 hbar*omega0
(psi1, V psi1) = 5/128 = 0.03906250 hbar*omega0
E3 by Wigner's formula = 1/32 = 0.03125000 hbar*omega0
E3 from exact energy = 1/32 = 0.03125000 hbar*omega0
E3 from (psi0, V psi2) = 1/32 = 0.03125000 hbar*omega0
E4 from exact energy = -5/256 = -0.01953125 hbar*omega0
lam^4 error coefficient of E[t] = 11/512 = 0.02148438 hbar*omega0
expression without the 1/8 in psi1 = 3/64 = 0.04687500 hbar*omega0
S = (psi1, psi1) = 1/32 = 0.03125000 (no unit)
(psi0, psi1) without the 1/8 = -1/8 (no unit)
lam = 0.2 (no unit)
sum through order 0 = 0.50000000, minus exact = -4.772e-02 hbar*omega0
sum through order 1 = 0.55000000, minus exact = +2.277e-03 hbar*omega0
sum through order 2 = 0.54750000, minus exact = -2.226e-04 hbar*omega0
sum through order 3 = 0.54775000, minus exact = +2.744e-05 hbar*omega0
E[t] = 0.54775281, minus exact = +3.025e-05 hbar*omega0
exact energy = 0.54772256 hbar*omega0
energy by diagonalization = 0.54772256 hbar*omega0
PART B: 6x6 complex Hermitian matrix, third level, model energy units
E3 by Wigner's formula = 0.0149207991 model units
E3 from (psi0, V psi2) = 0.0149207991 model units
E3 from eigenvalues at complex lam = 0.0149207991 model units
with lam^2 W: E3 from eigenvalues = -0.0571556691 model units
with lam^2 W: Wigner + 2Re(psi0,W psi1) = -0.0571556691 model units
ALL CHECKS PASSED
```
